# One Straight Semilog Decade Does Not Prove an Exponential Band Tail: verification in Python

```python
"""
Result under test: a Gaussian tail g(x) ~ exp(-x^2 / (2 sigma^2)), followed from
x = s*sigma until it has dropped by n decades, changes its local Urbach energy
E_U = -1 / (d ln g / dx) by the factor 1 / sqrt(1 + 2 n ln(10) / s^2).
For s = 3 and n = 1 this is a fall of about 19 percent, so one nearly straight
decade on a semilog plot does not prove an exponential tail.
x: energy distance from the Gaussian centre into the gap (eV)
sigma: standard deviation (eV);  L: width of the decade in units of sigma
Example: valence-band tail of an amorphous In-Ga-Zn-O film, round parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

LN10 = np.log(10.0)
sigma = 0.30
s_start = 3.0
x_start = s_start * sigma


def gaussian(x):
    return norm.pdf(x, scale=sigma)


def local_energy(signal, x, step=1e-4):
    """Local Urbach energy by a central difference of ln(signal)."""
    return -2 * step / (np.log(signal(x + step)) - np.log(signal(x - step)))


def follow(signal, start, decades=1.0, reach=0.5):
    """End of the drop, and the local Urbach energies at start and end."""
    top = np.log(signal(start))
    end = brentq(lambda x: np.log(signal(x)) - top + decades * LN10,
                 start, start + reach, xtol=1e-13)
    return end, local_energy(signal, start), local_energy(signal, end)


def ratio_formula(s, n):
    return 1 / np.sqrt(1 + 2 * n * LN10 / s**2)


# --- local Urbach energy over one decade, and for other starts and lengths
x_end, e_start, e_end = follow(gaussian, x_start)
assert abs(e_start - sigma**2 / x_start) < 1e-7
assert abs(e_end - sigma**2 / x_end) < 1e-7
for s in (1.0, 2.0, 3.0, 5.0):
    for n in (1, 2, 3):
        _, first, last = follow(gaussian, s * sigma, n, reach=2.0)
        assert abs(last / first - ratio_formula(s, n)) < 1e-5
drop = 1 - e_end / e_start
assert 0.18 < drop < 0.195
halving_decades = 3 * s_start**2 / (2 * LN10)
_, first, last = follow(gaussian, x_start, halving_decades, reach=2.0)
assert abs(last / first - 0.5) < 1e-5

print(f"standard deviation sigma: {sigma:.2f} eV")
print(f"start of decade: {x_start:.4f} eV = {s_start:.1f} sigma")
print(f"end of decade: {x_end:.4f} eV = {x_end / sigma:.4f} sigma")
print(f"width of decade: {x_end - x_start:.4f} eV")
print(f"local Urbach energy at start: {e_start:.4f} eV")
print(f"local Urbach energy at end: {e_end:.4f} eV")
print(f"fall of local Urbach energy: {100 * drop:.2f} percent")
print(f"rise of logarithmic slope: {100 * (e_start / e_end - 1):.2f} percent")
for s in (1, 2, 4, 5):
    print(f"fall over 1 decade from {s} sigma: "
          f"{100 * (1 - ratio_formula(s, 1)):.1f} percent")
for n in (2, 3):
    print(f"fall over {n} decades from 3 sigma: "
          f"{100 * (1 - ratio_formula(3, n)):.1f} percent")
print(f"decades that halve E_U from 3 sigma: {halving_decades:.2f}")

# --- line through both ends of the decade: inside it and extrapolated
L = (x_end - x_start) / sigma


def line_over_gaussian(m):
    x = x_start + m * (x_end - x_start)
    ln_line = np.log(gaussian(x_start)) - m * LN10
    return ln_line - norm.logpdf(x, scale=sigma)


for m in (0.25, 0.5, 2.0, 4.0):
    assert abs(line_over_gaussian(m) - m * (m - 1) * L**2 / 2) < 1e-9
inside = np.array([line_over_gaussian(m) for m in np.linspace(0, 1, 1001)])
assert abs(np.max(np.abs(inside)) - L**2 / 8) < 1e-9
print(f"decade width L: {L:.4f} (units of sigma)")
print(f"largest gap to end-to-end line: {L**2 / 8:.4f} in ln g, "
      f"{L**2 / 8 / LN10:.4f} decade")
print(f"line/Gaussian where line has dropped 4 decades: "
      f"{np.exp(line_over_gaussian(4)):.1f}")

# --- least-squares line and the visibility of the bend in noisy data
points, noise = 21, 0.05
u = np.linspace(-1, 1, points)
x_grid = np.linspace(x_start, x_end, points)
ln_g = norm.logpdf(x_grid, scale=sigma)
slope, intercept = np.polyfit(x_grid, ln_g, 1)
residual = np.sum((ln_g - slope * x_grid - intercept)**2)
total = np.sum((ln_g - ln_g.mean())**2)
r_squared = 1 - residual / total
e_fit = -1 / slope
spacing = 2 / (points - 1)
S = spacing**4 * points * (points**2 - 1) * (points**2 - 4) / 180
residual_formula = (L**2 / 8)**2 * S
linear_part = LN10**2 * points * (points + 1) / (12 * (points - 1))
assert abs(e_fit - sigma * L / LN10) < 1e-9
assert abs(e_fit - 2 / (1 / e_start + 1 / e_end)) < 1e-6
assert abs(r_squared - linear_part / (linear_part + residual_formula)) < 1e-9

design = np.vander(u, 3)
standard_error = noise * np.sqrt(np.linalg.inv(design.T @ design)[0, 0])
rng = np.random.default_rng(12)
trials = 20000
data = ln_g[:, None] + noise * rng.standard_normal((points, trials))
bend = -np.polyfit(u, data, 2)[0] / standard_error
bend_formula = L**2 / 8 * np.sqrt(S) / noise
seen = np.mean(np.abs(bend) > 2)
seen_formula = norm.sf(2 - bend_formula) + norm.cdf(-2 - bend_formula)
assert abs(bend.mean() - bend_formula) < 0.04
assert abs(seen - seen_formula) < 0.02

x_three, _, _ = follow(gaussian, x_start, 3, reach=2.0)
L_three = (x_three - x_start) / sigma
long_data = norm.logpdf(np.linspace(x_start, x_three, points), scale=sigma)
bend_three = -np.polyfit(u, long_data, 2)[0] / standard_error
assert abs(bend_three - L_three**2 / 8 * np.sqrt(S) / noise) < 1e-6
print(f"Urbach energy of fitted line: {e_fit:.4f} eV")
print(f"R squared of fitted line, no noise: {r_squared:.5f}")
print(f"points: {points}, noise in ln g: {noise:.2f}")
print(f"expected bend, 1 decade: {bend_formula:.2f} standard errors")
print(f"simulated sets with bend beyond 2 standard errors: "
      f"{100 * seen:.0f} percent")
print(f"expected bend, 3 decades: {bend_three:.1f} standard errors")

# --- sigma from two local energies; what three straight decades exclude
sigma_found = np.sqrt((x_end - x_start) / (1 / e_end - 1 / e_start))
assert abs(sigma_found - sigma) < 1e-5
allowed = 0.05
s_min = np.sqrt(2 * 3 * LN10 / ((1 - allowed)**-2 - 1))
sigma_wide = s_min * e_start
_, first, last = follow(lambda x: norm.pdf(x, scale=sigma_wide),
                        s_min * sigma_wide, 3, reach=2.0)
assert abs(1 - last / first - allowed) < 1e-5
assert abs(first - e_start) < 1e-6
print(f"sigma recovered from the two local energies: {sigma_found:.4f} eV")
print(f"E_U falls at most {100 * allowed:.0f} percent in 3 decades: "
      f"start >= {s_min:.1f} sigma")
print(f"  then sigma >= {sigma_wide:.2f} eV, "
      f"centre >= {s_min * sigma_wide:.1f} eV away")

# --- neglected effect: absorption is a joint density of states
conduction_tail = 0.015


def joint_density(tail, t, e_c=0.0):
    """Tail states joined to a square-root band with exponential tail e_c."""
    join = e_c / 2
    value = quad(lambda v: 2 * v**2 * tail(t + v**2), np.sqrt(join),
                 np.sqrt(3.0), epsabs=0, epsrel=1e-10, limit=200)[0]
    if e_c > 0:
        value += quad(lambda e: np.sqrt(join) * np.exp((e - join) / e_c)
                      * tail(t + e), join - 30 * e_c, join,
                      epsabs=0, epsrel=1e-10, limit=200)[0]
    return value


def exponential(x):
    return np.exp(-x / e_start)


for e_c in (0.0, conduction_tail):
    _, first, last = follow(lambda t: joint_density(exponential, t, e_c),
                            x_start)
    assert abs(first - e_start) < 1e-6 and abs(last - e_start) < 1e-6
    _, first, last = follow(lambda t: joint_density(gaussian, t, e_c), x_start)
    assert 0 < 1 - last / first < drop
    print(f"joint density, conduction tail {e_c:.3f} eV: E_U {first:.4f} to "
          f"{last:.4f} eV, fall {100 * (1 - last / first):.1f} percent")

# --- neglected effects: photon-energy prefactor and energy resolution
photon_start = 3.0


def photon(x):
    return photon_start - (x - x_start)


_, first, last = follow(lambda x: gaussian(x) / photon(x), x_start)
print(f"photon energy at start: {photon_start:.2f} eV, "
      f"at end: {photon(x_end):.2f} eV")
print(f"with 1/photon-energy prefactor: E_U {first:.4f} to {last:.4f} eV, "
      f"fall {100 * (1 - last / first):.1f} percent")
resolution = 0.02


def blurred(x):
    return quad(lambda y: gaussian(x - y) * norm.pdf(y, scale=resolution),
                -8 * resolution, 8 * resolution, epsabs=0, epsrel=1e-11)[0]


e_blurred = local_energy(blurred, x_start)
assert abs(e_blurred - (sigma**2 + resolution**2) / x_start) < 1e-6
print(f"resolution {resolution:.2f} eV (standard deviation) raises E_U by "
      f"{100 * (e_blurred / e_start - 1):.2f} percent")

# --- neglected effect: flat background, as a fraction of the starting signal


def with_background(b):
    return lambda x: gaussian(x) / gaussian(x_start) + b


def end_difference(b):
    _, first, last = follow(with_background(b), x_start)
    return last - first


b_equal = brentq(end_difference, 0.0, 0.05, xtol=1e-10)
y_equal = brentq(lambda y: y * np.sqrt(s_start**2 - 2 * np.log(y))
                 - 0.1 * s_start, 0.01, 0.1)
assert abs(b_equal - (0.1 - y_equal) / 0.9) < 1e-5
_, first, last = follow(with_background(0.01), x_start)
print(f"background 1 percent of start: E_U {first:.4f} to {last:.4f} eV, "
      f"fall {100 * (1 - last / first):.1f} percent")
end_b, first, last = follow(with_background(b_equal), x_start)
lowest = min(local_energy(with_background(b_equal), x)
             for x in np.linspace(x_start, end_b, 201))
print(f"background that equalizes the ends: {100 * b_equal:.2f} percent")
print(f"  E_U at both ends {first:.4f} eV, lowest between {lowest:.4f} eV")

# --- neglected effect: absorptance of a thin film read as absorption
hbar_c = const.hbar * const.c / const.e * 1e9  # eV nm
thickness, n_film, n_glass = 200.0, 2.0, 1.5
alpha_start = 2000.0  # 1/cm


def absorptance(energy, alpha_cm, index, substrate):
    complex_index = index + 1j * alpha_cm * 1e-7 * hbar_c / (2 * energy)
    phase = np.exp(1j * complex_index * energy * thickness / hbar_c)
    r_top = (1 - complex_index) / (1 + complex_index)
    r_low = (complex_index - substrate) / (complex_index + substrate)
    t_both = (2 / (1 + complex_index)
              * 2 * complex_index / (complex_index + substrate))
    denominator = 1 + r_top * r_low * phase**2
    reflected = abs((r_top + r_low * phase**2) / denominator)**2
    transmitted = substrate * abs(t_both * phase / denominator)**2
    return 1 - reflected - transmitted


optical_depth = alpha_start * thickness * 1e-7
assert abs(absorptance(3.0, 0.0, n_film, n_glass)) < 1e-12
assert abs(absorptance(3.0, alpha_start, 1.0, 1.0)
           - (1 - np.exp(-optical_depth))) < 1e-4


def film_signal(x):
    alpha = alpha_start * gaussian(x) / gaussian(x_start)
    return absorptance(photon(x), alpha, n_film, n_glass)


_, first, last = follow(film_signal, x_start)
print(f"film {thickness:.0f} nm, index {n_film:.1f}, on glass {n_glass:.1f}, "
      f"alpha at start {alpha_start:.0f} 1/cm")
print(f"read from absorptance: E_U {first:.4f} to {last:.4f} eV, "
      f"fall {100 * (1 - last / first):.1f} percent")

# --- neglected effect: thermal emptying of the valence tail
temperature, fermi_depth = 300.0, 0.30
kT = const.k * temperature / const.e
log_empty = -(photon(x_end) - fermi_depth) / (kT * LN10)
assert log_empty < -10
print(f"kT at {temperature:.0f} K: {kT:.5f} eV; Fermi level "
      f"{fermi_depth:.2f} eV below conduction edge")
print(f"log10 of empty fraction at end of decade: {log_empty:.1f}")

print("every check passed")
```

Running it gives:

```
standard deviation sigma: 0.30 eV
start of decade: 0.9000 eV = 3.0 sigma
end of decade: 1.1066 eV = 3.6885 sigma
width of decade: 0.2066 eV
local Urbach energy at start: 0.1000 eV
local Urbach energy at end: 0.0813 eV
fall of local Urbach energy: 18.67 percent
rise of logarithmic slope: 22.95 percent
fall over 1 decade from 1 sigma: 57.8 percent
fall over 1 decade from 2 sigma: 31.8 percent
fall over 1 decade from 4 sigma: 11.9 percent
fall over 1 decade from 5 sigma: 8.1 percent
fall over 2 decades from 3 sigma: 29.7 percent
fall over 3 decades from 3 sigma: 37.2 percent
decades that halve E_U from 3 sigma: 5.86
decade width L: 0.6885 (units of sigma)
largest gap to end-to-end line: 0.0593 in ln g, 0.0257 decade
line/Gaussian where line has dropped 4 decades: 17.2
Urbach energy of fitted line: 0.0897 eV
R squared of fitted line, no noise: 0.99923
points: 21, noise in ln g: 0.05
expected bend, 1 decade: 1.78 standard errors
simulated sets with bend beyond 2 standard errors: 41 percent
expected bend, 3 decades: 11.8 standard errors
sigma recovered from the two local energies: 0.3000 eV
E_U falls at most 5 percent in 3 decades: start >= 11.3 sigma
  then sigma >= 1.13 eV, centre >= 12.8 eV away
joint density, conduction tail 0.000 eV: E_U 0.0879 to 0.0754 eV, fall 14.3 percent
joint density, conduction tail 0.015 eV: E_U 0.0884 to 0.0757 eV, fall 14.4 percent
photon energy at start: 3.00 eV, at end: 2.79 eV
with 1/photon-energy prefactor: E_U 0.1034 to 0.0833 eV, fall 19.5 percent
resolution 0.02 eV (standard deviation) raises E_U by 0.44 percent
background 1 percent of start: E_U 0.1010 to 0.0897 eV, fall 11.2 percent
background that equalizes the ends: 2.22 percent
  E_U at both ends 0.1022 eV, lowest between 0.0952 eV
film 200 nm, index 2.0, on glass 1.5, alpha at start 2000 1/cm
read from absorptance: E_U 0.0999 to 0.0791 eV, fall 20.8 percent
kT at 300 K: 0.02585 eV; Fermi level 0.30 eV below conduction edge
log10 of empty fraction at end of decade: -41.9
every check passed
```
